# The Lifshitz–Slyozov–Wagner Coarsening Law for Diffusion-Limited Spherical Precipitates: a program that tests the result

```python
"""
Coarsening of spherical precipitates controlled by diffusion.
Result under test: at late times mean_radius**3 grows linearly with slope (4/9) K,
    K = D * c_flat * omega * cap_length,  cap_length = 2 gamma omega / (k T),
for initial size distributions without a power-law upper edge.
If the number within delta of the largest size varies as delta**b, the slope is
    K b (2b+3)**2 / (9 (b+1)**3).
Symbols: D diffusivity, c_flat solubility at a flat interface, omega volume per
solute atom in the precipitate, gamma interface energy, z = radius / critical
radius, g = 3 K / (d critical_radius**3 / dt).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar


def scaled_density(z):
    """Closed-form distribution of z, valid for 0 <= z < 3/2."""
    return (4 / 9 * z**2 * (3 / (3 + z))**(7 / 3)
            * (1.5 / (1.5 - z))**(11 / 3) * np.exp(-z / (1.5 - z)))


def edge_slope(b):
    """Slope of mean radius cubed, in units of K, for a power edge b."""
    return b * (2 * b + 3)**2 / (9 * (b + 1)**3)


def transient_flux(t_end):
    """Flux into an absorbing unit sphere (D = 1, far concentration 1)."""
    faces = np.geomspace(1.0, 200.0, 401)
    centres = np.sqrt(faces[1:] * faces[:-1])
    volumes = np.diff(faces**3) / 3
    links = faces[1:-1]**2 / np.diff(centres)
    wall = 1 / (centres[0] - 1)
    loss = np.zeros(len(centres))
    loss[:-1] += links
    loss[1:] += links
    loss[0] += wall
    conc, t = np.ones(len(centres)), 1e-3
    while t < t_end:
        dt = 0.02 * t
        bands = np.zeros((3, len(centres)))
        bands[0, 1:] = -links
        bands[1] = volumes / dt + loss
        bands[2, :-1] = -links
        conc = solve_banded((1, 1), bands, volumes / dt * conc)
        t += dt
    return t, wall * conc[0]


def coarsen(initial_radius, s_end, spacing=0.005, eta=0.03):
    """Follow weighted particles with K = 1; only total volume is imposed.

    A particle's label is minus the log of the fraction of larger particles.
    The inverse critical radius is found from volume conservation alone.
    """
    label = np.arange(spacing / 2, 3 * s_end + 15, spacing)
    weight = np.exp(-label) * 2 * np.sinh(spacing / 2)
    radius = initial_radius(label)
    cube = radius**3
    volume = np.sum(weight * cube)
    mean = start = np.sum(weight * radius) / np.sum(weight)
    inverse, t, rows = 1 / mean, 0.0, []
    for _ in range(20000):
        dt = eta * mean**3
        step = 3 * dt
        middle = np.cbrt(np.maximum(
            cube + 0.5 * step * (radius * inverse - 1), 0))
        first = int(np.argmax(cube + step * (middle * inverse - 1) > 0))
        cube, weight, middle = cube[first:], weight[first:], middle[first:]
        inverse = ((volume - np.sum(weight * (cube - step)))
                   / (step * np.sum(weight * middle)))
        cube = np.maximum(cube + step * (middle * inverse - 1), 0)
        radius = np.cbrt(cube)
        old, mean = mean, np.sum(weight * radius) / np.sum(weight)
        t += dt
        rows.append((np.log(mean / start), t, mean**3,
                     0.5 * (old + mean) * inverse))
        if rows[-1][0] > s_end:
            break
    else:
        raise RuntimeError("particle run did not reach its end")
    spread = np.sqrt(np.sum(weight * (radius / mean - 1)**2) / np.sum(weight))
    return np.array(rows), spread


def fitted_slope(rows, s_low, s_high):
    part = rows[(rows[:, 0] > s_low) & (rows[:, 0] < s_high)]
    t_unit, r_unit = part[-1, 1], part[-1, 2]
    return np.polyfit(part[:, 1] / t_unit, part[:, 2] / r_unit, 1)[0] \
        * r_unit / t_unit


def selected_state(screen=0.0, cap=1e-5, attach=0.0):
    """Marginal scaling state of an amended growth law.

    screen = critical radius / screening length, cap = capillary length /
    critical radius, attach = attachment length / critical radius.
    Returns the largest z, mean z, mean z**3 and the slope in units of K.
    """
    def speed(z):
        drive = (np.expm1(cap) - np.expm1(cap / z)) / cap
        return drive * (1 + screen * z) / (z + attach * (1 + screen * z))
    best = minimize_scalar(lambda z: z / speed(z), bounds=(1.01, 4),
                           method="bounded", options={"xatol": 1e-9})
    top, g = best.x, best.fun
    z = np.linspace(0.01, top - 0.005, 20001)
    survivors = np.exp(-cumulative_trapezoid(3 / (z - g * speed(z)), z,
                                             initial=0))
    mean = z[0] + trapezoid(survivors, z)
    third = z[0]**3 + 3 * trapezoid(z**2 * survivors, z)
    return top, mean, third, 3 * mean**3 / g


def screened_state(fraction, cap=1e-5, attach=0.0):
    screen = np.sqrt(3 * fraction)
    for _ in range(15):
        state = selected_state(screen, cap, attach)
        screen = np.sqrt(3 * fraction * state[1] / state[2])
    return state, screen


# Rough, round parameters: arsenic precipitates in As-implanted GaAs.
temperature = 1000.0       # K
gamma = 0.3                # J/m^2
omega = 0.02               # nm^3
diffusivity_cm = 1e-11     # cm^2/s
solubility_cm = 1e18       # cm^-3
fraction = 0.005           # precipitate volume fraction
band = 1000.0              # nm, thickness of the implanted band
start_radius = 3.0         # nm
anneal = 3600.0            # s
activation = 1.5           # eV, for the product D * c_flat

kt = const.k * temperature / const.e                # eV
gamma_ev = gamma / const.e * 1e-18                  # eV/nm^2
diffusivity = diffusivity_cm * 1e14                 # nm^2/s
solubility = solubility_cm * 1e-21                  # nm^-3
cap_length = 2 * gamma_ev * omega / kt              # nm
K = diffusivity * solubility * omega * cap_length   # nm^3/s

# The nucleation barrier must peak at the radius in equilibrium with the matrix.
saturation = 1.3


def negative_free_energy(n):
    area = 4 * np.pi * (3 * n * omega / (4 * np.pi))**(2 / 3)
    return n * np.log(saturation) - gamma_ev * area / kt


peak = minimize_scalar(negative_free_energy, bounds=(100, 1e5),
                       method="bounded", options={"xatol": 1e-3})
barrier_radius = (3 * peak.x * omega / (4 * np.pi))**(1 / 3)
gibbs_radius = cap_length / np.log(saturation)
assert abs(barrier_radius / gibbs_radius - 1) < 1e-4

# Transient diffusion must approach the quasi-steady flux, which is 1 here.
t_flux, flux = transient_flux(100.0)
flux_formula = 1 + 1 / np.sqrt(np.pi * t_flux)
assert abs(flux - flux_formula) < 0.003

# The stationary sizes merge into a double root at g = 27/4, z = 3/2.
zs, gs = sp.symbols("z g", positive=True)
cubic = zs**3 - gs * zs + gs
critical_g = sp.solve(sp.discriminant(cubic, zs), gs)
assert critical_g == [sp.Rational(27, 4)]
double_root = [r for r, m in
               sp.roots(sp.Poly(cubic.subs(gs, critical_g[0]), zs)).items()
               if m == 2]
assert double_root == [sp.Rational(3, 2)]

# Moments of the closed form, and comparison with direct integration.
moments = [quad(lambda z, k=k: z**k * scaled_density(z), 0, 1.499,
                epsabs=1e-11, limit=200)[0] for k in range(4)]
assert abs(moments[0] - 1) < 1e-7 and abs(moments[1] - 1) < 1e-7
width = np.sqrt(moments[2] - moments[1]**2)
mode = minimize_scalar(lambda z: -scaled_density(z), bounds=(0.5, 1.4),
                       method="bounded").x
plain = selected_state()
assert abs(plain[3] - 4 / 9) < 1e-4 and abs(plain[2] - moments[3]) < 1e-3

# In the attachment-limited extreme the same routine must give z_max = 2, mean 8/9.
slow = selected_state(attach=1e6)
assert abs(slow[0] - 2) < 1e-3 and abs(slow[1] - 8 / 9) < 1e-3


# The scaling solution must satisfy the continuity equation (K = 1).
def density(r, t):
    rc = (1 + 4 * t / 9)**(1 / 3)
    return scaled_density(r / rc) / rc**4


def current(r, t):
    rc = (1 + 4 * t / 9)**(1 / 3)
    return density(r, t) * (1 / rc - 1 / r) / r


eps = 1e-4
for r in (0.5, 0.9, 1.2, 1.4):
    d_t = (density(r, 0.7 + eps) - density(r, 0.7 - eps)) / (2 * eps)
    d_r = (current(r + eps, 0.7) - current(r - eps, 0.7)) / (2 * eps)
    assert abs(d_t + d_r) < 1e-5 * (abs(d_t) + abs(d_r) + 0.1)

# Particle runs. The smooth tail approaches its limit only logarithmically, and
# the finite number of particles adds noise of a few parts in a thousand.
smooth, smooth_width = coarsen(np.sqrt, 15.0)
smooth_early = fitted_slope(smooth, 1.0, 2.0)
smooth_late = fitted_slope(smooth, 14.0, 15.0)
critical_ratio = np.mean(smooth[smooth[:, 0] > 14.0, 3])
assert abs(smooth_late / (4 / 9) - 1) < 0.02
assert abs(critical_ratio - 1) < 0.01
assert abs(smooth_width / width - 1) < 0.05
edge_one = fitted_slope(coarsen(lambda m: -np.expm1(-m), 6.0)[0], 5.0, 6.0)
edge_three = fitted_slope(coarsen(lambda m: -np.expm1(-m / 3), 8.0)[0], 7.0, 8.0)
assert abs(edge_one / edge_slope(1) - 1) < 0.015
assert abs(edge_three / edge_slope(3) - 1) < 0.015

# Worked example.
slope = 4 * K / 9
end_radius = (start_radius**3 + slope * anneal)**(1 / 3)
double_time = 7 * start_radius**3 / slope


def number_density(radius):
    return 3 * fraction / (4 * np.pi * moments[3] * radius**3) * 1e21


# Sizes of neglected effects. The slope factors are for settled growth, with cap
# and attach held at their values in the middle of the radius range.
mid_radius = 0.5 * (start_radius + end_radius)
cap = cap_length / mid_radius
attach_length = omega**(1 / 3)
attach = attach_length / mid_radius
screened, screen = screened_state(fraction)
curved = selected_state(cap=cap)
attached = selected_state(attach=attach)
combined, _ = screened_state(fraction, cap, attach)
amended_radius = (start_radius**3 + K * combined[3] * anneal)**(1 / 3)
denuded = np.sqrt(2 * diffusivity * solubility * omega * anneal / fraction)
stored = fraction * band / omega
leak = 2 * solubility * np.sqrt(diffusivity * anneal / np.pi) / stored
dissolved = solubility * cap_length / start_radius / (fraction / omega)
transient = end_radius / np.sqrt(np.pi * diffusivity * anneal)
hotter = np.exp(activation * const.e / const.k
                * (1 / temperature - 1 / (temperature + 10)))


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


print("TESTS")
show("supersaturation ratio in barrier test", saturation)
show("radius at barrier top, numerical", f"{barrier_radius:.4f}", "nm")
show("radius from capillary formula", f"{gibbs_radius:.4f}", "nm")
show("D t / R^2 in transient diffusion test", f"{t_flux:.1f}")
show("flux / quasi-steady flux, numerical", f"{flux:.4f}")
show("flux / quasi-steady flux, formula", f"{flux_formula:.4f}")
show("critical g", critical_g[0])
show("double root z", double_root[0])
show("mean of z", f"{moments[1]:.6f}")
show("mean of z^3", f"{moments[3]:.4f}")
show("standard deviation of z", f"{width:.4f}")
show("most probable z", f"{mode:.3f}")
show("slope/K predicted, smooth tail", f"{4 / 9:.4f}")
show("slope/K particles, ln growth 1 to 2", f"{smooth_early:.4f}")
show("slope/K particles, ln growth 14 to 15", f"{smooth_late:.4f}")
show("mean radius / critical radius, particles", f"{critical_ratio:.4f}")
show("standard deviation of R/mean, particles", f"{smooth_width:.4f}")
show("slope/K edge b=1, formula", f"{edge_slope(1):.4f}")
show("slope/K edge b=1, particles", f"{edge_one:.4f}")
show("slope/K edge b=3, formula", f"{edge_slope(3):.4f}")
show("slope/K edge b=3, particles", f"{edge_three:.4f}")
print("EXAMPLE: As precipitates in GaAs, rough parameters")
show("temperature", f"{temperature:.0f}", "K")
show("thermal energy kT", f"{kt:.5f}", "eV")
show("interface energy", gamma, "J/m^2")
show("volume per As atom", omega, "nm^3")
show("diffusivity", f"{diffusivity_cm:.0e}", "cm^2/s")
show("flat-interface solubility", f"{solubility_cm:.0e}", "cm^-3")
show("precipitate volume fraction", fraction)
show("initial mean radius", start_radius, "nm")
show("anneal time", f"{anneal:.0f}", "s")
show("capillary length", f"{cap_length:.4f}", "nm")
show("K", f"{K:.5f}", "nm^3/s")
show("slope of mean radius cubed", f"{slope:.6f}", "nm^3/s")
show("slope converted", f"{slope * 1e-21:.3e}", "cm^3/s")
show("final mean radius", f"{end_radius:.3f}", "nm")
show("time to double the mean radius", f"{double_time / 3600:.2f}", "h")
show("initial number density", f"{number_density(start_radius):.3e}", "cm^-3")
show("final number density", f"{number_density(end_radius):.3e}", "cm^-3")
print("NEGLECTED EFFECTS (settled slope factors relative to 4K/9)")
show("middle radius used", f"{mid_radius:.3f}", "nm")
show("capillary length / middle radius", f"{cap:.3f}")
show("critical radius / screening length", f"{screen:.3f}")
show("factor from screening", f"{screened[3] * 9 / 4:.3f}")
show("factor from exponential solubility", f"{curved[3] * 9 / 4:.3f}")
show("attachment length assumed", f"{attach_length:.3f}", "nm")
show("factor from finite attachment", f"{attached[3] * 9 / 4:.3f}")
show("factor from all three", f"{combined[3] * 9 / 4:.3f}")
show("final mean radius if settled slope with all three held throughout", f"{amended_radius:.3f}", "nm")
show("implanted band thickness", f"{band:.0f}", "nm")
show("equivalent depth emptied by a perfect surface sink, matrix at c_flat", f"{denuded:.0f}", "nm")
show("share of As lost to deep crystal, band edge at c_flat", f"{100 * leak:.2f}", "%")
show("dissolved excess / precipitated As, linear solubility", f"{100 * dissolved:.3f}", "%")
show("transient flux excess at end", f"{100 * transient:.2f}", "%")
show("activation energy assumed", activation, "eV")
show("factor in D*c_flat for +10 K", f"{hotter:.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
TESTS
supersaturation ratio in barrier test: 1.3
radius at barrier top, numerical: 3.3128 nm
radius from capillary formula: 3.3128 nm
D t / R^2 in transient diffusion test: 101.2
flux / quasi-steady flux, numerical: 1.0562
flux / quasi-steady flux, formula: 1.0561
critical g: 27/4
double root z: 3/2
mean of z: 1.000000
mean of z^3: 1.1296
standard deviation of z: 0.2151
most probable z: 1.135
slope/K predicted, smooth tail: 0.4444
slope/K particles, ln growth 1 to 2: 0.5437
slope/K particles, ln growth 14 to 15: 0.4445
mean radius / critical radius, particles: 0.9996
standard deviation of R/mean, particles: 0.2127
slope/K edge b=1, formula: 0.3472
slope/K edge b=1, particles: 0.3466
slope/K edge b=3, formula: 0.4219
slope/K edge b=3, particles: 0.4211
EXAMPLE: As precipitates in GaAs, rough parameters
temperature: 1000 K
thermal energy kT: 0.08617 eV
interface energy: 0.3 J/m^2
volume per As atom: 0.02 nm^3
diffusivity: 1e-11 cm^2/s
flat-interface solubility: 1e+18 cm^-3
precipitate volume fraction: 0.005
initial mean radius: 3.0 nm
anneal time: 3600 s
capillary length: 0.8692 nm
K: 0.01738 nm^3/s
slope of mean radius cubed: 0.007726 nm^3/s
slope converted: 7.726e-24 cm^3/s
final mean radius: 3.799 nm
time to double the mean radius: 6.80 h
initial number density: 3.914e+16 cm^-3
final number density: 1.928e+16 cm^-3
NEGLECTED EFFECTS (settled slope factors relative to 4K/9)
middle radius used: 3.399 nm
capillary length / middle radius: 0.256
critical radius / screening length: 0.115
factor from screening: 1.157
factor from exponential solubility: 1.272
attachment length assumed: 0.271 nm
factor from finite attachment: 0.933
factor from all three: 1.367
final mean radius if settled slope with all three held throughout: 4.021 nm
implanted band thickness: 1000 nm
equivalent depth emptied by a perfect surface sink, matrix at c_flat: 170 nm
share of As lost to deep crystal, band edge at c_flat: 0.86 %
dissolved excess / precipitated As, linear solubility: 0.116 %
transient flux excess at end: 0.11 %
activation energy assumed: 1.5 eV
factor in D*c_flat for +10 K: 1.188
ALL CHECKS PASSED
```
